# Maximum-power voltage of a narrowband thermophotovoltaic cell in the Boltzmann limit: a program that tests the result

```python
"""Maximum-power voltage of a thermophotovoltaic cell.

Result under test: V_mp = (k Tc/e) [W(exp(1+u)) - 1], u = e Voc/(k Tc),
for photon exchange between an emitter at Th and a cell at Tc when the
cell's photon occupation is of Boltzmann form. W is the Lambert function.
v = e V/(k Tc) is the reduced voltage. Energies are in eV, voltages in V,
current densities in A/cm2 and power densities in W/cm2.
The reference side uses Bose occupations, quadrature and direct maximization.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

K_EV = const.k / const.e
H_EV = const.h / const.e
MODE_RATE = 2 * np.pi / (H_EV**3 * (100 * const.c)**2)

# Rough typical values for a far-field converter with a low-gap cell
T_HOT, T_COLD = 1500.0, 300.0
GAP, BAND_TOP = 0.74, 0.79
LEAK, LUM_YIELD, R_SERIES, T_WARM = 0.02, 0.05, 0.02, 330.0
CENTRE, WIDTH = (GAP + BAND_TOP) / 2, BAND_TOP - GAP
KTC, KTH = K_EV * T_COLD, K_EV * T_HOT


def reduced_vmp(u):
    return lambertw(np.exp(1 + u)).real - 1


def bose_shift_reduced(v, occupation):
    """First-order shift of the reduced maximum-power voltage."""
    return occupation * v**2 / ((1 + v) * (2 + v))


def maximise(function, upper):
    found = minimize_scalar(lambda v: -function(v), bounds=(0, upper),
                            method="bounded", options={"xatol": 1e-11})
    assert found.success
    return found.x


def grid(low, high, emissivity=1.0, count=120):
    x, w = np.polynomial.legendre.leggauss(count)
    energy = (high + low) / 2 + (high - low) / 2 * x
    return energy, emissivity * w * (high - low) / 2


def mean_occupation(energy, weight, volt, kt):
    """Cell occupation averaged over the photons that the cell emits."""
    active = energy >= GAP
    e, w = energy[active], weight[active]
    occupation = np.exp(-(e - volt) / kt)
    emitted = w * e**2 * occupation
    return np.sum(emitted * occupation) / np.sum(emitted)


def exchange(volt, energy, weight, t_cell):
    """Net electrical current and net heat drawn from the emitter."""
    active = energy >= GAP
    potential = np.where(active, volt, 0.0)
    hot = 1 / np.expm1(energy / KTH)
    cold = 1 / np.expm1((energy - potential) / (K_EV * t_cell))
    rate = const.e * MODE_RATE * weight * energy**2 * (hot - cold)
    return np.sum(rate * active), np.sum(rate * energy)


def operate(energy, weight, dark=0.0, resistance=0.0, t_cell=T_COLD):
    """Open circuit and maximum power of the full Bose model."""
    def current(volt):
        return (exchange(volt, energy, weight, t_cell)[0]
                - dark * np.expm1(volt / (K_EV * t_cell)))

    def power(volt):
        return current(volt) * (volt - resistance * current(volt))

    voc = brentq(current, 0, GAP - 0.04, xtol=1e-13)
    junction = maximise(power, voc)
    heat = exchange(junction, energy, weight, t_cell)[1]
    return {"voc": voc, "junction": junction,
            "terminal": junction - resistance * current(junction),
            "current": current(junction),
            "power": power(junction), "heat": heat,
            "eff": power(junction) / heat}


# Lambert formula against direct maximization, including other slopes m
for u in (0.2, 1.0, 5.0, 24.0):
    for m in (2 / 3, 1.0, 2.0):
        direct = maximise(lambda v: -v * np.expm1((v - u) / m), u)
        assert abs(direct - m * reduced_vmp(u / m)) < 1e-5

# Small-u and large-u limits against direct maximization
u_small = 0.2
direct = maximise(lambda v: -v * np.expm1(v - u_small), u_small)
assert abs(direct - u_small / 2 - u_small**2 / 16) < u_small**3 / 100
for u in (20.0, 40.0, 80.0):
    z, log_z = 1 + u, np.log(1 + u)
    direct = maximise(lambda v: -v * np.expm1(v - u), u)
    assert abs(direct - (u - log_z + log_z / z)) < log_z**2 / (2 * z**2)

# First Bose correction for a line; the remainder must be of second order
for u in (5.0, 24.0):
    for x_hot in (4.0, 6.0, 8.0):
        small = np.exp(-x_hot)
        direct = maximise(lambda v: v * (1 / np.expm1(x_hot)
                          - 1 / np.expm1(x_hot + u - v)), u)
        v0 = reduced_vmp(u)
        predicted = bose_shift_reduced(v0, small)
        assert abs(direct - v0 - predicted) < 2 * small**2 + 3e-6


# Finite-band open circuit: quadrature against second-order expansion
def band_u(width):
    bc, bh = 1 / KTC, 1 / KTH
    return (bc - bh) * (CENTRE + width**2 / (6 * CENTRE)
                        - (bc + bh) * width**2 / 24)


remainders = []
for width in (0.02, 0.01):
    e_grid, w_grid = grid(CENTRE - width / 2, CENTRE + width / 2)
    hot_sum = np.sum(w_grid * e_grid**2 * np.exp(-e_grid / KTH))
    cold_sum = np.sum(w_grid * e_grid**2 * np.exp(-e_grid / KTC))
    remainders.append(np.log(hot_sum / cold_sum) - band_u(width))
assert abs(remainders[0] / remainders[1] - 16) < 0.5

# Absolute photon rate: the full spectrum must give the blackbody power
band = grid(GAP, BAND_TOP)
below, above = grid(0, GAP), grid(BAND_TOP, 4.0)
black = sum(np.sum(const.e * MODE_RATE * w * e**3 / np.expm1(e / KTH))
            for e, w in (below, band, above))
black_law = const.sigma * T_HOT**4 * 1e-4
assert abs(black / black_law - 1) < 1e-6

# A very narrow band: open circuit and efficiency from their definitions
line = operate(*grid(CENTRE - 5e-5, CENTRE + 5e-5))
voc_line = CENTRE * (1 - T_COLD / T_HOT)
u_line = voc_line / KTC
v_line = reduced_vmp(u_line)
y_line = np.exp(-CENTRE / KTH)
assert abs(line["voc"] - voc_line) < 1e-6
carnot = 1 - T_COLD / T_HOT
eff_line = carnot * v_line / u_line
assert abs(line["eff"] - eff_line) < KTC * y_line / CENTRE

# The example band and its neglected effects
ideal = operate(*band)
dark_rad = np.sum(const.e * MODE_RATE * band[1] * band[0]**2
                  / np.expm1(band[0] / KTC))
dark = dark_rad * (1 - LUM_YIELD) / LUM_YIELD
leaky_grid = (np.concatenate((below[0], band[0], above[0])),
              np.concatenate((LEAK * below[1], band[1], LEAK * above[1])))
lossy = operate(*band, dark=dark)
leaky = operate(*leaky_grid)
resistive = operate(*band, resistance=R_SERIES)
warm = operate(*band, t_cell=T_WARM)
combined = operate(*leaky_grid, dark=dark, resistance=R_SERIES)

# Recombination has slope m=1 in all these cases, so the same Lambert law must
# follow each actual open-circuit voltage, up to the first Bose shift.
# Only the radiative share of the loss is Bose-enhanced.
# Remainders are of second order in the occupation at the lower band edge;
# 3e-6 allows for the numerical maximization.
for case, spectrum, temp, share in (
        (ideal, band, T_COLD, 1.0), (lossy, band, T_COLD, LUM_YIELD),
        (leaky, leaky_grid, T_COLD, 1.0), (warm, band, T_WARM, 1.0)):
    kt = K_EV * temp
    v0 = reduced_vmp(case["voc"] / kt)
    mean = share * mean_occupation(*spectrum, case["voc"], kt)
    edge = np.exp(-(GAP - case["voc"]) / kt)
    shift = case["junction"] / kt - v0
    assert abs(shift - bose_shift_reduced(v0, mean)) < 2 * edge**2 + 3e-6

# Nonradiative drop of Voc: logarithm of the yield plus the Bose change
mean_band = mean_occupation(*band, ideal["voc"], KTC)
edge_band = np.exp(-(GAP - ideal["voc"]) / KTC)
drop = (lossy["voc"] - ideal["voc"]) / KTC
drop_formula = np.log(LUM_YIELD) + mean_band * (1 - LUM_YIELD**2)
assert abs(drop - drop_formula) < 2 * edge_band**2 + 1e-6
assert abs(ideal["voc"] - KTC * band_u(WIDTH)) < 3e-4

u_band = ideal["voc"] / KTC
v_band = reduced_vmp(u_band)
j_hot = np.sum(const.e * MODE_RATE * band[1] * band[0]**2
               / np.expm1(band[0] / KTH))
power_formula = KTC * j_hot * v_band**2 / (1 + v_band)
# Bose occupation changes only the small return current, and only slightly
assert abs(power_formula / ideal["power"] - 1) < 1e-3
auger_vmp = (2 / 3) * KTC * reduced_vmp(1.5 * u_band)
line_shift = KTC * bose_shift_reduced(v_line, y_line)
band_shift = KTC * bose_shift_reduced(v_band, mean_band)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Emitter temperature", T_HOT, "K", 0)
show("Cell temperature", T_COLD, "K", 0)
show("Cell gap and lower band edge", GAP, "eV", 2)
show("Upper band edge", BAND_TOP, "eV", 2)
show("Band centre", CENTRE, "eV", 3)
show("Band width", WIDTH, "eV", 3)
show("Thermal voltage of cell kTc/e", 1e3 * KTC, "mV", 3)
show("Line: Voc", voc_line, "V")
show("Line: u", u_line, "(dimensionless)")
show("Line: W(exp(1+u))", v_line + 1, "(dimensionless)")
show("Line: Vmp from formula", KTC * v_line, "V")
show("Line: Vmp from Bose maximization", line["junction"], "V")
show("Line: exp(-E/kTh)", y_line, "(dimensionless)", 5)
show("Line: predicted Bose shift of Vmp", 1e3 * line_shift, "mV")
show("Carnot efficiency", 100 * carnot, "%", 2)
show("Line: efficiency at maximum power", 100 * eff_line, "%", 2)
show("Band: Voc from Bose quadrature", ideal["voc"], "V")
show("Band: Voc from width expansion", KTC * band_u(WIDTH), "V")
show("Band: u", u_band, "(dimensionless)")
show("Band: Vmp from formula", KTC * v_band, "V")
show("Band: Vmp from Bose maximization", ideal["junction"], "V")
show("Band: cell occupation at lower edge, Voc", edge_band,
     "(dimensionless)", 5)
show("Band: mean cell occupation a at Voc", mean_band,
     "(dimensionless)", 5)
show("Band: predicted Bose shift of Vmp", 1e3 * band_shift, "mV")
show("Band: emitter photon current Jh", j_hot, "A/cm2")
show("Band: current at maximum power", ideal["current"], "A/cm2")
show("Band: maximum power, Bose", ideal["power"], "W/cm2")
show("Band: maximum power, formula", power_formula, "W/cm2")
show("Band: net heat from emitter", ideal["heat"], "W/cm2")
show("Band: efficiency", 100 * ideal["eff"], "%", 2)
show("Gap minus eVmp, over kTc", (GAP - ideal["junction"]) / KTC,
     "(dimensionless)", 2)
show("Full blackbody emission at Th", black, "W/cm2", 2)
show("Assumed out-of-band exchange", 100 * LEAK, "%", 1)
show("With leak: Vmp", leaky["terminal"], "V")
show("With leak: power", leaky["power"], "W/cm2")
show("With leak: net heat from emitter", leaky["heat"], "W/cm2")
show("With leak: efficiency", 100 * leaky["eff"], "%", 2)
show("Assumed luminescence yield", 100 * LUM_YIELD, "%", 1)
show("With nonradiative loss: Voc", lossy["voc"], "V")
show("With nonradiative loss: Vmp", lossy["terminal"], "V")
show("With nonradiative loss: power", lossy["power"], "W/cm2")
show("With nonradiative loss: efficiency", 100 * lossy["eff"], "%", 2)
show("Assumed series resistance", R_SERIES, "ohm cm2", 3)
show("With resistance: terminal Vmp", resistive["terminal"], "V")
show("With resistance: power", resistive["power"], "W/cm2")
show("Warm cell temperature", T_WARM, "K", 0)
show("Warm cell, gap held fixed: Vmp", warm["terminal"], "V")
show("Warm cell, gap held fixed: power", warm["power"], "W/cm2")
show("High-injection nondegenerate Auger m=2/3, same Voc: Vmp", auger_vmp, "V")
show("Leak+nonradiative+resistance: Vmp", combined["terminal"], "V")
show("Leak+nonradiative+resistance: power", combined["power"], "W/cm2")
show("Leak+nonradiative+resistance: efficiency",
     100 * combined["eff"], "%", 2)
print("success")
```

Running it gives:

```
Emitter temperature: 1500 K
Cell temperature: 300 K
Cell gap and lower band edge: 0.74 eV
Upper band edge: 0.79 eV
Band centre: 0.765 eV
Band width: 0.050 eV
Thermal voltage of cell kTc/e: 25.852 mV
Line: Voc: 0.6120 V
Line: u: 23.6732 (dimensionless)
Line: W(exp(1+u)): 21.6005 (dimensionless)
Line: Vmp from formula: 0.5326 V
Line: Vmp from Bose maximization: 0.5326 V
Line: exp(-E/kTh): 0.00269 (dimensionless)
Line: predicted Bose shift of Vmp: 0.0604 mV
Carnot efficiency: 80.00 %
Line: efficiency at maximum power: 69.62 %
Band: Voc from Bose quadrature: 0.6086 V
Band: Voc from width expansion: 0.6086 V
Band: u: 23.5432 (dimensionless)
Band: Vmp from formula: 0.5294 V
Band: Vmp from Bose maximization: 0.5294 V
Band: cell occupation at lower edge, Voc: 0.00621 (dimensionless)
Band: mean cell occupation a at Voc: 0.00350 (dimensionless)
Band: predicted Bose shift of Vmp: 0.0787 mV
Band: emitter photon current Jh: 1.2527 A/cm2
Band: current at maximum power: 1.1944 A/cm2
Band: maximum power, Bose: 0.6323 W/cm2
Band: maximum power, formula: 0.6322 W/cm2
Band: net heat from emitter: 0.9128 W/cm2
Band: efficiency: 69.28 %
Gap minus eVmp, over kTc: 8.15 (dimensionless)
Full blackbody emission at Th: 28.71 W/cm2
Assumed out-of-band exchange: 2.0 %
With leak: Vmp: 0.5308 V
With leak: power: 0.6737 W/cm2
With leak: net heat from emitter: 1.4642 W/cm2
With leak: efficiency: 46.01 %
Assumed luminescence yield: 5.0 %
With nonradiative loss: Voc: 0.5313 V
With nonradiative loss: Vmp: 0.4557 V
With nonradiative loss: power: 0.5402 W/cm2
With nonradiative loss: efficiency: 56.60 %
Assumed series resistance: 0.020 ohm cm2
With resistance: terminal Vmp: 0.5078 V
With resistance: power: 0.6039 W/cm2
Warm cell temperature: 330 K
Warm cell, gap held fixed: Vmp: 0.5101 V
Warm cell, gap held fixed: power: 0.6053 W/cm2
High-injection nondegenerate Auger m=2/3, same Voc: Vmp: 0.5485 V
Leak+nonradiative+resistance: Vmp: 0.4348 V
Leak+nonradiative+resistance: power: 0.5443 W/cm2
Leak+nonradiative+resistance: efficiency: 36.10 %
success
```
